# Peltier heat and reset-current asymmetry at a phase-change heater contact: a numerical check

```python
"""
Reset-current asymmetry of a phase-change cell caused by Peltier heat.

Result under test:  I_forward - I_reverse = Pi / R_eff
  I_forward : reset current, conventional current from heater to material
  I_reverse : reset current, conventional current from material to heater
  Pi        : T_melt * (S_material - S_heater), Peltier coefficient in volts
  R_eff     : Joule heat weighted by phi, divided by current squared
  phi       : source-free temperature rise, 1 at contact and 0 at the sinks
Reset means that the contact face of the material reaches T_melt.
The heater is a rod with side loss; the material is a half-space touched
by a disc. The direct solution is a finite-volume energy balance, using
the oblate spheroidal coordinate mu in the half-space.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import j1

# Rough round parameters, SI units
T_sink, T_melt = 300.0, 900.0
radius, length = 20e-9, 60e-9
rho_heater, k_heater = 1.5e-5, 5.0
rho_pcm, k_pcm = 1.2e-5, 1.8
s_heater, s_pcm = 5e-6, 45e-6
k_dielectric, loss_radius = 1.2, 100e-9
boundary_resistance = 1e-8       # m2 K/W
contact_resistivity = 1e-13      # ohm m2
seebeck_slope = 3e-8             # V/K2
resistivity_slope = 1e-3         # relative rise per K of cooling
heat_capacity = 3e6              # J/(m3 K)

area = np.pi * radius**2
side_loss = 2 * np.pi * k_dielectric / np.log(loss_radius / radius)
rise = T_melt - T_sink

# Closed formulas
m = np.sqrt(side_loss / (k_heater * area))
R_heater = rho_heater * length / area
R_pcm = rho_pcm / (4 * radius)
K_heater = k_heater * area * m / np.tanh(m * length)
K_pcm = 4 * k_pcm * radius
R_eff_heater = R_heater * np.tanh(m * length / 2) / (m * length)
R_eff = R_eff_heater + R_pcm / 2
peltier = T_melt * (s_pcm - s_heater)
I_zero = np.sqrt((K_heater + K_pcm) * rise / R_eff)
half_shift = peltier / (2 * R_eff)
I_forward = np.hypot(I_zero, half_shift) + half_shift
I_reverse = np.hypot(I_zero, half_shift) - half_shift
asymmetry = peltier / R_eff

# Finite-volume chain: sink, heater, contact, material, sink
n_heater, d_mu, n_pcm = 600, 0.02, 700
dx = length / n_heater
mu_mid = (np.arange(n_pcm) + 0.5) * d_mu
spread = 2 * np.pi * radius * np.cosh(mu_mid) / d_mu


def temperatures(current, scale=1.0, loss=side_loss, s_slope=0.0,
                 r_slope=0.0, contact_ohm=0.0, boundary=None):
    """Temperature of every node; boundary is None, 'pcm' or 'heater',
    the face on which the Peltier heat is released."""
    extra = 0 if boundary is None else 1
    first = n_heater + extra
    K = np.concatenate([np.full(n_heater, k_heater * area / dx),
                        np.full(extra, area / boundary_resistance),
                        k_pcm * spread])
    R0 = np.concatenate([np.full(n_heater, rho_heater * dx / area),
                         np.zeros(extra), rho_pcm / spread])
    S0 = np.full(K.size, s_heater * scale)
    S0[first:] = s_pcm * scale
    if boundary == 'heater':
        S0[n_heater] = s_pcm * scale
    leak = np.zeros(K.size + 1)
    leak[:n_heater] = loss * dx
    leak[n_heater] = loss * dx / 2
    T = np.full(K.size + 1, T_sink)
    rounds = 40 if (s_slope or r_slope) else 1
    for _ in range(rounds):
        T_mid = (T[1:] + T[:-1]) / 2
        S, R = S0.copy(), R0.copy()
        S[first:] += scale * s_slope * (T_mid[first:] - T_melt)
        cooling = np.clip(T_melt - T_mid[first:], 0, None)
        R[first:] *= 1 + r_slope * cooling
        jump = current * (S[:-1] - S[1:])
        heat = current**2 * (R[:-1] + R[1:]) / 2
        heat[n_heater - 1] += current**2 * contact_ohm
        bands = np.zeros((3, K.size - 1))
        bands[0, 1:] = -K[1:-1]
        bands[1] = K[:-1] + K[1:] + leak[1:-1] - jump
        bands[2, :-1] = -K[1:-1]
        T[1:-1] = T_sink + solve_banded((1, 1), bands,
                                        heat + T_sink * jump)
    return T


def reset_current(direction, depth_nodes=0, **options):
    extra = 1 if options.get('boundary') else 0
    node = n_heater + extra + depth_nodes
    return brentq(lambda i: temperatures(direction * i, **options)[node]
                  - T_melt, 2e-4, 1.4e-3, xtol=1e-15, rtol=1e-13)


def direct_asymmetry(**options):
    return reset_current(1, **options) - reset_current(-1, **options)


def close(a, b, tolerance):
    return abs(a - b) <= tolerance * abs(b)


# Disc on a half-space: total and weighted Joule integrals from the
# cylindrical potential, radius 1, gradient by central differences
def disc_phi(r, z):
    return 2 / np.pi * np.arcsin(2 / (np.hypot(r - 1, z)
                                      + np.hypot(r + 1, z)))


nodes, weights = np.polynomial.legendre.leggauss(40)
mu, nu = np.meshgrid(6 * (nodes + 1), np.pi / 4 * (nodes + 1),
                     indexing='ij')
w = np.outer(6 * weights, np.pi / 4 * weights)
r, z = np.cosh(mu) * np.cos(nu), np.sinh(mu) * np.sin(nu)
volume = 2 * np.pi * r * (np.sinh(mu)**2 + np.sin(nu)**2) * w
h = 1e-6
grad2 = (((disc_phi(r + h, z) - disc_phi(r - h, z)) / (2 * h))**2
         + ((disc_phi(r, z + h) - disc_phi(r, z - h)) / (2 * h))**2)
disc_total = np.sum(grad2 * volume)
disc_weighted = np.sum(disc_phi(r, z) * grad2 * volume)
assert close(disc_total, 4.0, 1e-3)
assert close(disc_weighted / disc_total, 0.5, 1e-3)

# Closed result against the direct energy balance
forward, reverse = reset_current(1), reset_current(-1)
I_zero_direct = reset_current(1, scale=0.0)
assert close(I_zero_direct, I_zero, 1e-4)
assert close(forward, I_forward, 1e-4)
assert close(reverse, I_reverse, 1e-4)
assert close(forward - reverse, asymmetry, 1e-4)
assert reverse < I_zero_direct < forward

# The remainder of the first-order law for one polarity is quadratic
rest_full = forward - I_zero_direct - half_shift
rest_tenth = (reset_current(1, scale=0.1) - I_zero_direct
              - 0.1 * half_shift)
assert close(rest_full / rest_tenth, 100.0, 0.05)

# No side loss: half of the total resistance counts
no_loss = 2 * peltier / (R_heater + R_pcm)
assert close(direct_asymmetry(loss=0.0), no_loss, 1e-4)

# The contact is the hottest point of the material in both polarities
profile_f, profile_r = temperatures(forward), temperatures(-reverse)
for profile in (profile_f, profile_r):
    assert np.argmax(profile[n_heater:]) == 0
contact_flow = K_pcm * rise
joule_back = I_forward**2 * R_pcm / 2
assert contact_flow > joule_back

# Thomson heat: first-order formula against the direct solution
bow = I_zero**2 * R_pcm / (2 * K_pcm)
thomson = quad(lambda u: u * seebeck_slope
               * (T_sink + rise * u + bow * u * (1 - u))
               * (rise + bow * (1 - 2 * u)), 0, 1)[0]
asym_thomson = (peltier - thomson) / R_eff
small = 0.01
assert close(direct_asymmetry(scale=small, s_slope=seebeck_slope) / small,
             asym_thomson, 1e-3)
asym_thomson_direct = direct_asymmetry(s_slope=seebeck_slope)

# Thermal boundary resistance and electrical contact resistance
G = area / boundary_resistance
eta = G / (G + K_heater)
asym_boundary = peltier / (R_pcm / 2 + eta * R_eff_heater)
asym_boundary_direct = direct_asymmetry(boundary='pcm')
assert close(asym_boundary_direct, asym_boundary, 1e-4)
asym_boundary_heater = direct_asymmetry(boundary='heater')
I_zero_boundary = reset_current(1, scale=0.0, boundary='pcm')
T_boundary = temperatures(I_zero_boundary, scale=0.0, boundary='pcm')
boundary_jump = T_boundary[n_heater] - T_boundary[n_heater + 1]
R_contact = contact_resistivity / area
asym_contact = peltier / (R_eff + R_contact)
assert close(direct_asymmetry(contact_ohm=R_contact), asym_contact, 1e-4)

# Further neglected effects
asym_resistivity = direct_asymmetry(r_slope=resistivity_slope)
depth_nodes = 24
depth = radius * np.sinh(depth_nodes * d_mu)
forward_deep = reset_current(1, depth_nodes=depth_nodes)
reverse_deep = reset_current(-1, depth_nodes=depth_nodes)
uniform_flux = 2 / np.pi * quad(lambda t: (j1(t) / t)**2, 1e-9, 200,
                                limit=500)[0]
flux_ratio = uniform_flux / 0.25
lorenz = np.pi**2 / 3 * (const.k / const.e)**2
k_electronic = lorenz * (T_sink + T_melt) / 2 / rho_pcm
assert k_electronic < k_pcm
settling = length**2 * heat_capacity / k_heater


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("sink temperature", T_sink, "K")
show("melting temperature", T_melt, "K")
show("contact radius", radius * 1e9, "nm")
show("heater length", length * 1e9, "nm")
show("heater resistivity", rho_heater * 1e6, "uohm m")
show("material resistivity", rho_pcm * 1e6, "uohm m")
show("heater heat conductivity", k_heater, "W/(m K)")
show("material heat conductivity", k_pcm, "W/(m K)")
show("dielectric heat conductivity", k_dielectric, "W/(m K)")
show("outer radius of side loss", loss_radius * 1e9, "nm")
show("heater Seebeck coefficient", s_heater * 1e6, "uV/K")
show("material Seebeck coefficient", s_pcm * 1e6, "uV/K")
show("side loss per length g", side_loss, "W/(m K)")
show("m times heater length", m * length, "(no unit)")
show("heater resistance", R_heater, "ohm")
show("material spreading resistance", R_pcm, "ohm")
show("weighted heater resistance", R_eff_heater, "ohm")
show("effective resistance R_eff", R_eff, "ohm")
show("heater thermal conductance", K_heater * 1e9, "nW/K")
show("material thermal conductance", K_pcm * 1e9, "nW/K")
show("Peltier coefficient", peltier * 1e3, "mV")
show("reset current without Peltier", I_zero * 1e3, "mA")
show("reset, heater to material", I_forward * 1e3, "mA")
show("reset, material to heater", I_reverse * 1e3, "mA")
show("direct, heater to material", forward * 1e3, "mA")
show("direct, material to heater", reverse * 1e3, "mA")
show("asymmetry", asymmetry * 1e6, "uA")
show("asymmetry / current without Peltier",
     100 * asymmetry / I_zero, "%")
show("second-order common shift", rest_full * 1e6, "uA", 3)
show("asymmetry without side loss", no_loss * 1e6, "uA")
show("disc integral of grad phi squared / a", disc_total, "", 6)
show("disc weighted share", disc_weighted / disc_total, "", 6)
show("K_p times temperature rise", contact_flow * 1e6, "uW")
show("half Joule heat of material, forward", joule_back * 1e6, "uW")
show("peak heater temperature, forward", profile_f.max(), "K")
show("peak heater temperature, reverse", profile_r.max(), "K")
show("boundary resistance", boundary_resistance * 1e9, "m2 K/GW")
show("transmitted share eta", eta, "")
show("boundary: temperature jump", boundary_jump, "K")
show("boundary: reset without Peltier", I_zero_boundary * 1e3, "mA")
show("boundary: asymmetry, heat on material face",
     asym_boundary * 1e6, "uA")
show("boundary: asymmetry, heat on heater face",
     asym_boundary_heater * 1e6, "uA")
show("contact resistivity", contact_resistivity * 1e4, "ohm cm2")
show("contact resistance", R_contact, "ohm")
show("asymmetry with contact resistance", asym_contact * 1e6, "uA")
show("Seebeck slope", seebeck_slope * 1e6, "uV/K2")
show("weighted Thomson term", thomson * 1e3, "mV")
show("asymmetry with Thomson, first order", asym_thomson * 1e6, "uA")
show("asymmetry with Thomson, direct", asym_thomson_direct * 1e6, "uA")
show("resistivity rise per K of cooling", 100 * resistivity_slope, "%")
show("asymmetry with that resistivity", asym_resistivity * 1e6, "uA")
show("deeper melt criterion, depth on axis", depth * 1e9, "nm")
show("deeper melt: heater to material", forward_deep * 1e3, "mA")
show("deeper melt: material to heater", reverse_deep * 1e3, "mA")
show("uniform-flux / equipotential disc resistance", flux_ratio, "")
show("electronic heat conductivity, 600 K mean",
     k_electronic, "W/(m K)")
show("volume heat capacity", heat_capacity / 1e6, "MJ/(m3 K)")
show("heater thermal settling time", settling * 1e9, "ns", 3)
print("no test failed")
```

Running it gives:

```
sink temperature: 300 K
melting temperature: 900 K
contact radius: 20 nm
heater length: 60 nm
heater resistivity: 15 uohm m
material resistivity: 12 uohm m
heater heat conductivity: 5 W/(m K)
material heat conductivity: 1.8 W/(m K)
dielectric heat conductivity: 1.2 W/(m K)
outer radius of side loss: 100 nm
heater Seebeck coefficient: 5 uV/K
material Seebeck coefficient: 45 uV/K
side loss per length g: 4.685 W/(m K)
m times heater length: 1.638 (no unit)
heater resistance: 716.2 ohm
material spreading resistance: 150 ohm
weighted heater resistance: 294.9 ohm
effective resistance R_eff: 369.9 ohm
heater thermal conductance: 185 nW/K
material thermal conductance: 144 nW/K
Peltier coefficient: 36 mV
reset current without Peltier: 0.7305 mA
reset, heater to material: 0.7808 mA
reset, material to heater: 0.6835 mA
direct, heater to material: 0.7808 mA
direct, material to heater: 0.6835 mA
asymmetry: 97.32 uA
asymmetry / current without Peltier: 13.32 %
second-order common shift: 1.62 uA
asymmetry without side loss: 83.12 uA
disc integral of grad phi squared / a: 3.99997 
disc weighted share: 0.500004 
K_p times temperature rise: 86.4 uW
half Joule heat of material, forward: 45.73 uW
peak heater temperature, forward: 988.4 K
peak heater temperature, reverse: 921 K
boundary resistance: 10 m2 K/GW
transmitted share eta: 0.4045 
boundary: temperature jump: 284.2 K
boundary: reset without Peltier: 0.8221 mA
boundary: asymmetry, heat on material face: 185.3 uA
boundary: asymmetry, heat on heater face: 98.3 uA
contact resistivity: 1e-09 ohm cm2
contact resistance: 79.58 ohm
asymmetry with contact resistance: 80.09 uA
Seebeck slope: 0.03 uV/K2
weighted Thomson term: 5.427 mV
asymmetry with Thomson, first order: 82.65 uA
asymmetry with Thomson, direct: 82.72 uA
resistivity rise per K of cooling: 0.1 %
asymmetry with that resistivity: 95.52 uA
deeper melt criterion, depth on axis: 9.973 nm
deeper melt: heater to material: 0.8666 mA
deeper melt: material to heater: 0.767 mA
uniform-flux / equipotential disc resistance: 1.081 
electronic heat conductivity, 600 K mean: 1.222 W/(m K)
volume heat capacity: 3 MJ/(m3 K)
heater thermal settling time: 2.16 ns
no test failed
```
